# Excess kurtosis of a boron marker under Poisson kick-out diffusion: a numerical check

```python
"""
Result under test: if boron atoms make kick-out events as a Poisson process
with mean number N, and each event displaces the atom in depth by x with
density exp(-|x|/lam)/(2 lam), then an initially delta-like marker has
    excess kurtosis = mu4/mu2**2 - 3 = 6/N    (all atoms counted).
Symbols: lam = mean projected flight length (nm), g(t) = event rate (1/s),
N = integral of g over the anneal, D_m = diffusivity of mobile boron,
r = D_m/lam**2 = its capture rate. Depth is measured from the marker,
positive away from the surface. Example: rough values for boron in silicon
during transient enhanced diffusion near 700 C, except for the decay time:
120 s is a short illustrative value, since {311} defects can sustain the
supersaturation for an hour or longer at this temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded
from scipy.special import gammaln, kv

lam = 8.0             # nm
g0 = 0.02             # 1/s, initial event rate
tau = 120.0           # s, decay time of the supersaturation
t_end = 300.0         # s
sigma0 = 3.0          # nm, true initial marker width; depth resolution neglected
dose = 3e11           # cm^-2
n_i = 1e18            # cm^-3, rough intrinsic density at temperature
temperature = 973.0   # K
eps_rel = 11.7        # rough relative permittivity
floor = 5e14          # cm^-3, rough detection floor
depth = 200.0         # nm, distance of marker from surface
L_grad = 300.0        # nm, decay length of the supersaturation
D_eq = 1e-18          # cm^2/s, rough equilibrium diffusivity
D_mobile = 1e-8       # cm^2/s, deliberately low rough value
spread = 0.20         # relative lateral spread of N
NM2 = 1e-14           # cm^2 per nm^2

N = quad(lambda t: g0 * np.exp(-t / tau), 0, t_end)[0]
target = 6 / N


def moments(x, weight):
    """Total, variance and excess kurtosis of a discrete profile."""
    total = weight.sum()
    y = x - (x * weight).sum() / total
    var = (y**2 * weight).sum() / total
    return total, var, (y**4 * weight).sum() / total / var**2 - 3


def evolve(h, width=0.0, factor=None, steps=300):
    """Solve ds/dt = -g s + capture(g s) by finite differences and RK4.
    capture(q) solves m - lam^2 m'' = q, the fate of mobile boron."""
    half = int(round(400 / h))
    x = h * np.arange(-half, half + 1)
    if width > 0:
        s = np.exp(-x**2 / (2 * width**2))
        s /= s.sum()
    else:
        s = np.zeros_like(x)
        s[half] = 1.0
    band = np.empty((3, x.size))
    band[0] = band[2] = -lam**2 / h**2
    band[1] = 1 + 2 * lam**2 / h**2

    def slope(t, s):
        q = g0 * np.exp(-t / tau) * s
        if factor is not None:
            q = q * factor(x, s / h)
        return solve_banded((1, 1), band, q) - q

    dt = t_end / steps
    for i in range(steps):
        t = i * dt
        k1 = slope(t, s)
        k2 = slope(t + dt / 2, s + dt / 2 * k1)
        k3 = slope(t + dt / 2, s + dt / 2 * k2)
        k4 = slope(t + dt, s + dt * k3)
        s = s + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return x, s


def n_step_density(n, z):
    """Density of the sum of n displacements, z = |x|/lam, in units 1/lam."""
    log_norm = 0.5 * np.log(np.pi) + gammaln(n) + (n - 0.5) * np.log(2)
    return z**(n - 0.5) * kv(n - 0.5, z) * np.exp(-log_norm)


def moved_density(mean, z):
    """Poisson sum over atoms with at least one event, in units 1/lam."""
    return sum(np.exp(-mean + n * np.log(mean) - gammaln(n + 1))
               * n_step_density(n, z) for n in range(1, 41))


def even_moment(density, power):
    return 2 * quad(lambda z: z**power * density(z), 0, 60, limit=200)[0]


# Depth projection of the three-dimensional capture density
for x_test in (2.0, 15.0):
    def ring(rho):
        R = np.hypot(rho, x_test)
        return 2 * np.pi * rho * np.exp(-R / lam) / (4 * np.pi * lam**2 * R)
    projected = quad(ring, 0, 400, limit=200)[0]
    assert abs(projected / (np.exp(-x_test / lam) / (2 * lam)) - 1) < 1e-6

# Master equation on two grids; the spacing error is quadratic
x_c, s_c = evolve(1.0)
x, s = evolve(0.5)
total, var, ex = moments(x, s)
ex_coarse = moments(x_c, s_c)[2]
ex_extrap = (4 * ex - ex_coarse) / 3
assert abs(total - 1) < 1e-9
assert abs(var / (2 * N * lam**2) - 1) < 1e-6
assert abs(ex / target - 1) < 1e-3
assert abs(ex_extrap / target - 1) < 1e-5

# Profile formula against the grid solution (spacing error below 0.5 %)
mid = x.size // 2
for distance in (8.0, 40.0, 100.0):
    grid_value = s[mid + int(round(distance / 0.5))] / 0.5
    formula = moved_density(N, distance / lam) / lam
    assert abs(grid_value / formula - 1) < 5e-3

# Moved atoms only: remove the unmoved spike from the grid solution
moved = s.copy()
moved[mid] -= np.exp(-N)
ex_moved = moments(x, moved)[2]
ex_moved_formula = (3 + 6 / N) * (1 - np.exp(-N)) - 3
assert abs(ex_moved / ex_moved_formula - 1) < 2e-3

# Simulation of single atoms by waiting times with a decaying rate
rng = np.random.default_rng(7)
atoms = 1_000_000
clock, place = np.zeros(atoms), np.zeros(atoms)
count = np.zeros(atoms)
active = np.arange(atoms)
while active.size:
    clock[active] += rng.exponential(1 / g0, active.size)
    active = active[clock[active] < t_end]
    accept = rng.random(active.size) < np.exp(-clock[active] / tau)
    hit = active[accept]
    place[hit] += rng.laplace(0, lam, hit.size)
    count[hit] += 1
ex_mc = moments(place, np.ones(atoms))[2]
batches = [moments(b, np.ones(b.size))[2] for b in place.reshape(20, -1)]
se_mc = np.std(batches, ddof=1) / np.sqrt(20)
assert abs(count.mean() - N) < 5 * np.sqrt(N / atoms)
assert se_mc < 0.1 and abs(ex_mc - target) < 5 * se_mc

# Fixed number of events: 3/n instead of 6/n
fixed = {}
for n in (1, 2, 5):
    def dens(z):
        return n_step_density(n, z)
    fixed[n] = even_moment(dens, 4) / even_moment(dens, 2)**2 - 3
    assert abs(fixed[n] - 3 / n) < 1e-5

# Two equal areas with different N: extra term 3 Var(N)/mean(N)^2


def mixed(z):
    return 0.5 * (moved_density(N * (1 - spread), z)
                  + moved_density(N * (1 + spread), z))


ex_mixed = even_moment(mixed, 4) / even_moment(mixed, 2)**2 - 3
assert abs(ex_mixed - (6 / N + 3 * spread**2)) < 1e-5


# Finite flight time: moment equations of substitutional and mobile boron
def two_state_excess(r_over_g):
    """Units g = lam = 1; vector holds moments 0, 2, 4 of both states."""
    M = np.zeros((6, 6))
    for j in range(3):
        a, b = 2 * j, 2 * j + 1
        M[a, a], M[a, b] = -1, r_over_g
        M[b, a], M[b, b] = 1, -r_over_g
        if j:
            M[b, b - 2] = r_over_g * (2 * j) * (2 * j - 1)
    v = expm(M * N)[:, 0]
    return (v[4] + v[5]) / (v[2] + v[3])**2 - 3


flight_shift = two_state_excess(1000.0) / target - 1
assert abs(flight_shift / (-1 / 1000.0) - 1) < 0.02

# Marker of finite width
xg, sg = evolve(0.5, width=sigma0)
total_g, var_g, ex_g = moments(xg, sg)
ex_g_formula = 24 * N * lam**4 / (2 * N * lam**2 + sigma0**2)**2
assert abs(total_g - 1) < 1e-9
assert abs(ex_g / ex_g_formula - 1) < 1e-3
lam_corr = np.sqrt(ex_g * var_g**2 / (12 * (var_g - sigma0**2)))
N_corr = (var_g - sigma0**2) / (2 * lam_corr**2)

# Detection floor applied to the broadened profile
conc = dose * sg / (0.5 * 1e-7)
cut_results = []
for level in (floor, floor / 10, floor / 100):
    keep = conc > level
    part, v_cut, e_cut = moments(xg[keep], sg[keep])
    cut_results.append((level, xg[keep].max(), 1 - part, v_cut, e_cut))
assert cut_results[0][4] < cut_results[1][4] < cut_results[2][4] < ex_g

# Supersaturation falling with depth: effect is even in 1/L
shift = []
for L in (L_grad, 2 * L_grad):
    xa, sa = evolve(0.5, factor=lambda x, p, L=L: np.exp(-x / L))
    tot_a, _, ex_a = moments(xa, sa)
    assert abs(tot_a - 1) < 1e-8
    shift.append(ex_a - ex)
assert 3.4 < shift[0] / shift[1] < 4.6


# Event rate proportional to the local hole density, assuming local neutrality.
# This overstates the effect, as the Debye length exceeds the marker width:
# Poisson's equation gives an initial factor of about 1.10 and an excess
# kurtosis of about 2.37.
def hole_factor(x, density):
    c = dose * density * 1e7 / n_i
    return c / 2 + np.sqrt(1 + c**2 / 4)


xh, sh = evolve(0.5, width=sigma0, factor=hole_factor)
tot_h, var_h, ex_h = moments(xh, sh)
N_hole = (var_h - sigma0**2) / (2 * lam**2)
assert abs(tot_h - 1) < 1e-8 and N_hole > N
peak0 = dose / (np.sqrt(2 * np.pi) * sigma0 * 1e-7)
peak_factor = hole_factor(0.0, 1 / (np.sqrt(2 * np.pi) * sigma0))
debye = 1e9 * np.sqrt(eps_rel * const.epsilon_0 * const.k * temperature
                      / (2 * const.e**2 * n_i * 1e6))

beyond = x < -depth
surface_share = (x[beyond]**4 * s[beyond]).sum() / (x**4 * s).sum()
capture_rate = D_mobile / (lam**2 * NM2)
N_eq = D_eq * t_end / (lam**2 * NM2)
tail = moved_density(N, 80 / lam) / lam
var_exact = 2 * N * lam**2
gauss = np.exp(-80**2 / (2 * var_exact)) / np.sqrt(2 * np.pi * var_exact)

print(f"Flight length lam: {lam:.1f} nm")
print(f"Initial event rate: {g0:.3f} 1/s; decay time: {tau:.0f} s")
print(f"Anneal: {t_end:.0f} s at {temperature:.0f} K")
print(f"Initial diffusivity g0 lam^2: {g0 * lam**2 * NM2:.3e} cm^2/s")
print(f"Mean number of events N: {N:.4f}")
print(f"Unmoved fraction exp(-N): {np.exp(-N):.4f}")
print(f"Variance 2 N lam^2: {var_exact:.2f} nm^2")
print(f"Standard deviation: {np.sqrt(var_exact):.2f} nm")
print(f"Excess kurtosis 6/N: {target:.4f}")
print(f"Grid kurtosis, h = 1.0 nm: {ex_coarse:.5f}")
print(f"Grid kurtosis, h = 0.5 nm: {ex:.5f}")
print(f"Shift on halving h: {ex - ex_coarse:.5f}")
print(f"Grid kurtosis, extrapolated: {ex_extrap:.5f}")
print(f"Simulated mean count: {count.mean():.4f}")
print(f"Simulated kurtosis: {ex_mc:.3f} +- {se_mc:.3f}")
print(f"Kurtosis, moved atoms only: {ex_moved_formula:.4f}")
for n, value in fixed.items():
    print(f"Kurtosis, exactly {n} event(s): {value:.4f}")
print(f"Density at 80 nm: {tail:.3e} 1/nm")
print(f"Gaussian of same variance at 80 nm: {gauss:.3e} 1/nm")
print(f"Ratio at 80 nm: {tail / gauss:.1f}")
print(f"Marker width: {sigma0:.1f} nm; dose: {dose:.1e} cm^-2")
print(f"Kurtosis with marker width: {ex_g_formula:.4f}")
print(f"Width-corrected N: {N_corr:.4f}; lam: {lam_corr:.3f} nm")
for level, edge, lost, v_cut, e_cut in cut_results:
    print(f"Floor {level:.0e} cm^-3: edge {edge:.1f} nm, lost {lost:.1e}")
    print(f"  variance {v_cut:.1f} nm^2, kurtosis {e_cut:.3f}")
    print(f"  naive N {6 / e_cut:.2f}, "
          f"naive lam {np.sqrt(e_cut * v_cut / 12):.2f} nm")
print(f"Kurtosis shift, gradient L = {L_grad:.0f} nm: {shift[0]:+.5f}")
print(f"Kurtosis shift, gradient L = {2*L_grad:.0f} nm: {shift[1]:+.5f}")
print(f"Lateral spread of N: {100 * spread:.0f} %")
print(f"Kurtosis with lateral spread: {ex_mixed:.4f}")
print(f"Initial peak: {peak0:.2e} cm^-3; n_i: {n_i:.0e} cm^-3")
print(f"Hole factor at initial peak, local neutrality: {peak_factor:.3f}")
print(f"Debye length: {debye:.2f} nm")
print(f"With hole factor, local neutrality: N {N_hole:.4f}, kurtosis {ex_h:.4f}")
print(f"Relative shift, two-state, g/r = 0.001: {flight_shift:.3e}")
print(f"Mobile diffusivity: {D_mobile:.0e} cm^2/s")
print(f"Capture rate r: {capture_rate:.3e} 1/s")
print(f"Example g0/r: {g0 / capture_rate:.2e}")
print(f"Marker depth: {depth:.0f} nm")
print(f"Fourth-moment share beyond surface: {surface_share:.2e}")
print(f"Equilibrium diffusivity: {D_eq:.0e} cm^2/s")
print(f"Events added by equilibrium diffusion: {N_eq:.2e}")
print("ALL CHECKS PASSED")
```

It prints:

```
Flight length lam: 8.0 nm
Initial event rate: 0.020 1/s; decay time: 120 s
Anneal: 300 s at 973 K
Initial diffusivity g0 lam^2: 1.280e-14 cm^2/s
Mean number of events N: 2.2030
Unmoved fraction exp(-N): 0.1105
Variance 2 N lam^2: 281.98 nm^2
Standard deviation: 16.79 nm
Excess kurtosis 6/N: 2.7236
Grid kurtosis, h = 1.0 nm: 2.72711
Grid kurtosis, h = 0.5 nm: 2.72445
Shift on halving h: -0.00266
Grid kurtosis, extrapolated: 2.72356
Simulated mean count: 2.2019
Simulated kurtosis: 2.744 +- 0.033
Kurtosis, moved atoms only: 2.0913
Kurtosis, exactly 1 event(s): 3.0000
Kurtosis, exactly 2 event(s): 1.5000
Kurtosis, exactly 5 event(s): 0.6000
Density at 80 nm: 4.346e-05 1/nm
Gaussian of same variance at 80 nm: 2.801e-07 1/nm
Ratio at 80 nm: 155.1
Marker width: 3.0 nm; dose: 3.0e+11 cm^-2
Kurtosis with marker width: 2.5577
Width-corrected N: 2.2023; lam: 8.001 nm
Floor 5e+14 cm^-3: edge 65.5 nm, lost 3.6e-03
  variance 270.4 nm^2, kurtosis 1.530
  naive N 3.92, naive lam 5.87 nm
Floor 5e+13 cm^-3: edge 90.5 nm, lost 3.5e-04
  variance 287.5 nm^2, kurtosis 2.226
  naive N 2.70, naive lam 7.30 nm
Floor 5e+12 cm^-3: edge 114.5 nm, lost 3.4e-05
  variance 290.5 nm^2, kurtosis 2.476
  naive N 2.42, naive lam 7.74 nm
Kurtosis shift, gradient L = 300 nm: +0.02658
Kurtosis shift, gradient L = 600 nm: +0.00660
Lateral spread of N: 20 %
Kurtosis with lateral spread: 2.8436
Initial peak: 3.99e+17 cm^-3; n_i: 1e+18 cm^-3
Hole factor at initial peak, local neutrality: 1.219
Debye length: 5.21 nm
With hole factor, local neutrality: N 2.3419, kurtosis 2.3052
Relative shift, two-state, g/r = 0.001: -9.990e-04
Mobile diffusivity: 1e-08 cm^2/s
Capture rate r: 1.562e+04 1/s
Example g0/r: 1.28e-06
Marker depth: 200 nm
Fourth-moment share beyond surface: 1.30e-05
Equilibrium diffusivity: 1e-18 cm^2/s
Events added by equilibrium diffusion: 4.69e-04
ALL CHECKS PASSED
```
